# Conduction-band spin splitting of GaAs in a spinful sp3s* model

## Problem

A nearest-neighbour tight-binding model of GaAs has the orbitals $s,p_x,p_y,p_z,s^*$ on each atom, with two spin states, so its Hamiltonian $H(\mathbf k)$ is a $20\times20$ matrix. An anion (As) sits at the origin. Its four cations (Ga) sit at $(a/4)\mathbf d$, with

$$\mathbf d=(1,1,1),\ (1,-1,-1),\ (-1,1,-1),\ (-1,-1,1).$$

Each bond carries the phase $e^{i a\mathbf k\cdot\mathbf d/4}$. With the labels $a$ and $c$ for anion and cation, the hopping elements per bond are

- $\langle s_a|H|s_c\rangle=V_{ss}/4$,
- $\langle s_a|H|p_{i,c}\rangle=V_{sp}d_i/4$ and $\langle p_{i,a}|H|s_c\rangle=-V_{ps}d_i/4$,
- $\langle p_{i,a}|H|p_{j,c}\rangle=V_{xx}/4$ for $i=j$, and $V_{xy}d_id_j/4$ for $i\ne j$.

The $s^*$ orbitals couple to $p$ orbitals alone, in the same way as $s$, with strengths $V_{tp}$ and $V_{pt}$. Spin-orbit coupling acts within each atom's $p$ shell as $\lambda\,\mathbf L\cdot\boldsymbol\sigma$, with $\lambda=\Delta/3$ and $\mathbf L$ in units of $\hbar$.

The parameters are a rounded version of the customary sp3s* set for GaAs, with rough atomic spin-orbit splittings. In eV:

- $E_{sa}=-8.34$, $E_{sc}=-2.66$, $E_{pa}=1.04$, $E_{pc}=3.67$, $E_{ta}=8.59$, $E_{tc}=6.74$
- $V_{ss}=-6.45$, $V_{xx}=1.95$, $V_{xy}=5.08$, $V_{sp}=4.48$, $V_{ps}=5.78$, $V_{tp}=4.84$, $V_{pt}=4.81$
- $\Delta_a=0.42$, $\Delta_c=0.17$

The lattice constant is $a=0.565$ nm.

1. Derive the leading spin splitting of the lowest conduction doublet near $\Gamma$, and its coefficient in terms of the parameters.
2. Decide whether the splitting along [100] and [111] vanishes at leading order or at every $k$ on the line.
3. For $10^{18}$ electrons per cm³, find the splitting at the Fermi wavevector along [110], and the error of the leading-order law there.

## Hints

**Hint 1.** At $\Gamma$ the conduction state contains $s$ orbitals alone. Spin enters when the electron hops to a $p$ orbital and back.

**Hint 2.** Eliminate the $p$ orbitals. Split their resolvent into a scalar part and a part proportional to $\mathbf L\cdot\boldsymbol\sigma$, and count powers of $k$.

**Hint 3.** The second-order spin term contracts the symmetric product $k_ik_j$ with an antisymmetric tensor.

**Hint 4.** For the symmetry lines, find operations that leave $\mathbf k$ unchanged and ask whether they force a second state at the same energy.

## Solution

### The conduction state at Γ

At $\mathbf k=0$ the bond sums containing one factor $d_i$ vanish. The $s$ orbitals then form a $2\times2$ problem with diagonal $E_{sa},E_{sc}$ and off-diagonal $V_{ss}$. Its upper level is

$$E_c=\frac{E_{sa}+E_{sc}}2+\sqrt{\left(\frac{E_{sa}-E_{sc}}2\right)^2+V_{ss}^2}=-5.50+7.05=1.55\ \text{eV}.$$

The first row of the eigenvalue equation gives $u_a/u_c=V_{ss}/(E_c-E_{sa})$. After normalization, $u_a=-0.546$ and $u_c=0.838$.

### Expanding the bond sums

Let $\boldsymbol\kappa=a\mathbf k/4$ and $q_x=\kappa_y\kappa_z$, with cyclic partners. Since $d_xd_yd_z=1$ on every bond,

$$g_0=\tfrac14\sum_{\mathbf d}e^{i\boldsymbol\kappa\cdot\mathbf d}\simeq1-\tfrac12\kappa^2,\qquad
g_i=\tfrac14\sum_{\mathbf d}d_ie^{i\boldsymbol\kappa\cdot\mathbf d}\simeq i\kappa_i-q_i .$$

The next term of $g_0$ is $-i\kappa_x\kappa_y\kappa_z$. It cancels in the $s$ energy, which contains $g_0+g_0^*$.

From the conduction state, the amplitude for reaching $p_i$ is $-V_{ps}u_cg_i$ on the anion and $V_{sp}u_ag_i^*$ on the cation. Collect the two as a vector in (anion, cation) space:

$$v_i=-i\kappa_i\,p+q_i\,m,\qquad p=\begin{pmatrix}V_{ps}u_c\\V_{sp}u_a\end{pmatrix},\quad m=\begin{pmatrix}V_{ps}u_c\\-V_{sp}u_a\end{pmatrix}.$$

The sign of the second entry of $m$ comes from the complex conjugation of $g_i$. Numerically $p=(4.841,-2.448)$ eV.

### Eliminating the p orbitals

Eliminating the $p$ amplitudes adds $\sum_{ij}v_i^\dagger[(E-H_{pp})^{-1}]_{ij}v_j$ to the conduction energy. Three simplifications hold through order $k^3$:

- $E$ may be replaced by $E_c$, because $E-E_c\sim k^2$ multiplies a term already of order $k^2$.
- The bonding $s$ state is reached from the conduction state at order $k^2$, so its effect on the energy is of order $k^4$.
- The same counting holds for $s^*$, which is reached through a $p$ orbital. At fixed remaining parameters, $s^*$ therefore does not affect the mass or the cubic splitting.

At $\mathbf k=0$ the operator $\mathbf L\cdot\boldsymbol\sigma$ has the eigenvalue $\eta=1$ for total angular momentum $3/2$ and $\eta=-2$ for $1/2$. The resolvents are

$$G_\eta=\begin{pmatrix}E_c-E_{pa}-\eta\lambda_a&-V_{xx}\\-V_{xx}&E_c-E_{pc}-\eta\lambda_c\end{pmatrix}^{-1}.$$

Write $G=A+B\,\mathbf L\cdot\boldsymbol\sigma$. Then $A+B=G_1$ and $A-2B=G_{-2}$, so

$$A=\tfrac13(2G_1+G_{-2}),\qquad B=\tfrac13(G_1-G_{-2}).$$

With $(L_n)_{ij}=-i\epsilon_{ijn}$ and repeated indices summed,

$$G_{ij}=A\,\delta_{ij}-iB\,\epsilon_{ijn}\sigma_n .$$

### Second order: the mass

The product of the linear parts of $v_i^\dagger$ and $v_j$ is $(i\kappa_i)(-i\kappa_j)=\kappa_i\kappa_j$. It is symmetric in $i,j$, so the $\epsilon_{ijn}$ term drops out and no spin splitting arises. The scalar part gives $\kappa^2p^TAp$. The direct $s$–$s$ hopping adds $2u_au_cV_{ss}(g_0-1)=-V_{ss}u_au_c\kappa^2$. With $\kappa^2=a^2k^2/16$,

$$\frac{\hbar^2}{2m^*}=\frac{a^2}{16}\left(p^TAp-V_{ss}u_au_c\right)=\frac{0.565^2}{16}(19.25-2.95)=0.325\ \text{eV nm}^2 .$$

This corresponds to $m^*=0.117\,m_0$.

### Third order: the spin term

There are two contributions.

**Cross term.** One factor $v$ is linear and the other quadratic in $\kappa$. The spin part of $G$ gives

$$i\kappa_iq_j(-i\epsilon_{ijn}\sigma_n)\,p^TBm+q_i(-i\kappa_j)(-i\epsilon_{ijn}\sigma_n)\,m^TBp .$$

The first product is $(\boldsymbol\kappa\times\mathbf q)\cdot\boldsymbol\sigma\,p^TBm$. The second is $-(\mathbf q\times\boldsymbol\kappa)\cdot\boldsymbol\sigma\,m^TBp$, which is equal to the first because $B$ is symmetric. The sum is $2\,p^TBm\,(\boldsymbol\kappa\times\mathbf q)\cdot\boldsymbol\sigma$. The scalar part is proportional to $p^TAm-m^TAp=0$.

**Hopping term.** Both factors $v$ are linear, and the electron hops once between $p$ orbitals. To first order this hopping is $iV_{xy}N Q_{ij}$, where

$$N=\begin{pmatrix}0&1\\-1&0\end{pmatrix}.$$

Here $Q_{ij}=\kappa_l$ when $i,j,l$ are all different, and $Q_{ii}=0$. The contribution is

$$iV_{xy}\,\kappa_i\,p^TG_{im}N G_{nj}\,p\,Q_{mn}\kappa_j .$$

The terms with two $A$ or two $B$ vanish, since $ANA$ and $BNB$ are antisymmetric. For the mixed terms use $Q_{ij}\kappa_j=2q_i$:

- $A$ left, $B$ right: $2V_{xy}\,p^TANBp\,(\mathbf q\times\boldsymbol\kappa)\cdot\boldsymbol\sigma$.
- $B$ left, $A$ right: $2V_{xy}\,p^TBNAp\,(\boldsymbol\kappa\times\mathbf q)\cdot\boldsymbol\sigma$.

Transposition gives $p^TBNAp=-p^TANBp$. The two terms are therefore equal and sum to $-4V_{xy}\,p^TANBp\,(\boldsymbol\kappa\times\mathbf q)\cdot\boldsymbol\sigma$.

The $x$ component of the cross product is $\kappa_yq_z-\kappa_zq_y=\kappa_x(\kappa_y^2-\kappa_z^2)$. Hence $\boldsymbol\kappa\times\mathbf q=(a/4)^3\boldsymbol\Omega$, and the spin Hamiltonian is

$$H_{\rm spin}=\gamma\,\boldsymbol\Omega\cdot\boldsymbol\sigma,\qquad \Omega_x=k_x(k_y^2-k_z^2)\ \text{and cyclic},$$

$$\boxed{\gamma=\frac{a^3}{32}\left[p^TBm-2V_{xy}\,p^TANBp\right]}$$

This is the Dresselhaus form. Its two levels lie at $\pm|\gamma||\boldsymbol\Omega|$, so the splitting is $2|\gamma||\boldsymbol\Omega|$.

### Two limits

Without spin-orbit coupling $G_1=G_{-2}$, so $B=0$ and $\gamma=0$.

If the two atoms are identical, inversion symmetry returns. Then $p\propto(1,-1)$ and $m\propto(1,1)$, while $A$ and $B$ have equal diagonal elements. Thus $p^TBm\propto B_{aa}-B_{cc}=0$. Moreover $p$ is an eigenvector of both $A$ and $B$, so $p^TANBp\propto p^TNp=0$. The splitting needs both spin-orbit coupling and a difference between the atoms.

### The coefficient for GaAs

The resolvent matrices, in eV$^{-1}$, are

$$A=\begin{pmatrix}0.4399&-0.4031\\-0.4031&-0.1020\end{pmatrix},\quad
B=\begin{pmatrix}0.0334&-0.0205\\-0.0205&0.0221\end{pmatrix}.$$

They give $p^TBm=0.651$ eV and $p^TANBp=-0.117$. With $a^3/32=0.00564$ nm³,

$$\gamma=0.00367+0.00672=0.0104\ \text{eV nm}^3=10.4\ \text{eV Å}^3 .$$

Direct diagonalization, extrapolated to $k=0$, gives the same value, with or without the $s^*$ couplings.

Switching off the cation's spin-orbit coupling, with all else fixed, raises $\gamma$ to 0.0144 eV nm³. The cation thus works against the anion, in line with the cancellation for identical atoms.

### Along [110]

Here $k_x=k_y=k/\sqrt2$ and $k_z=0$, so

$$\boldsymbol\Omega=\frac{k^3}{2\sqrt2}(1,-1,0),\qquad|\boldsymbol\Omega|=\frac{k^3}2,\qquad \delta E=|\gamma|k^3 .$$

Since $\gamma>0$, the upper level should have its spin along $[1\bar10]$. Diagonalization at the Fermi wavevector used below gives a spin projection of 0.9998 on that axis.

Time reversal makes the spin term odd in $\mathbf k$, so the next correction is of order $k^5$, a relative change proportional to $k^2$. The full splitting lies below the cubic law by 0.21 % at $k=0.05$ nm$^{-1}$ and by 0.82 % at 0.10 nm$^{-1}$, the expected factor of about four. At 1 nm$^{-1}$ it is 44 % below, and the local exponent has fallen from 3 to 2.1.

Further out the growth must reverse. The point $(2\pi/a)(1,1,0)$ differs by a reciprocal-lattice vector from $(2\pi/a)(0,0,-1)$, which lies on a line of the [100] type, where the splitting is zero as shown next. The path there is not monotonic. The splitting peaks at about 30.5 meV near 3.8 nm$^{-1}$ and passes through zero near 8.2 nm$^{-1}$, where the two levels cross and exchange order. It then reaches a second peak of opposite sign, 33 meV near 13 nm$^{-1}$, beyond the zone boundary at K (11.8 nm$^{-1}$).

### Along [100] and [111]

The cubic term vanishes on both lines: on [100] because $k_y=k_z=0$, and on [111] because all $k_i^2$ are equal. Symmetry extends this to every $k$.

**[100].** The mirrors $M_1$ and $M_2$, with normals $(0,1,-1)$ and $(0,1,1)$, leave $\mathbf k$ unchanged and commute with $H(\mathbf k)$. On spin they act as $-i\,\mathbf n\cdot\boldsymbol\sigma$. Because the normals are perpendicular, $M_1M_2=-M_2M_1$. Each mirror squares to $-1$ and has eigenvalues $\pm i$. If $M_1\psi=i\psi$, then $M_1(M_2\psi)=-i(M_2\psi)$. So $M_2\psi$ is a different state with the same energy, and every level on the line is at least doubly degenerate.

**[111].** The threefold rotation $C_3$ leaves $\mathbf k$ unchanged. An $s$-like pair has rotation eigenvalues $c=e^{\mp i\pi/3}$. The mirror $M_1$ also preserves $\mathbf k$ and obeys $M_1C_3M_1^{-1}=C_3^{-1}$, so it turns a state with eigenvalue $c$ into one with $c^*$. Here $c\neq c^*$, so these are two distinct states of equal energy.

Diagonalization at 41 points on each line, from $\Gamma$ to X and from $\Gamma$ to L, finds splittings no larger than about $10^{-14}$ eV, which is rounding error.

**[110].** Here the only rotation or mirror of the crystal that leaves $\mathbf k$ unchanged is the mirror with normal $(1,-1,0)$. The two spin states have opposite eigenvalues $\pm i$, and nothing ties their energies together.

### A doped sample

For $n=10^{18}$ cm$^{-3}=10^{-3}$ nm$^{-3}$,

$$k_F=(3\pi^2n)^{1/3}=0.309\ \text{nm}^{-1},\qquad |\gamma|k_F^3=0.307\ \text{meV}.$$

The full model gives 0.285 meV, which is 7.3 % below the cubic law. The corresponding spin precession period is $h/\delta E=14.5$ ps.

### The model beside real GaAs

The model's gap of 1.42 eV is close to the room-temperature value, though by accident: without spin-orbit coupling these parameters give 1.54 eV, near the low-temperature gap, and the added $\Delta_a,\Delta_c$ lower it. The model's mass of $0.117\,m_0$ is far above the real one, roughly $0.067\,m_0$. Values quoted for $\gamma$ in GaAs scatter from somewhat below 10 to about 30 eV Å$^3$. The 10.4 found here belongs to this model and is not a converged property of the crystal. The unrounded parameters give 10.3. A customary sp3d5s* set, with gap 1.52 eV and mass $0.067\,m_0$, gives roughly 23 eV Å$^3$ and a splitting of about 0.6 meV at $k_F$, some 9 % below its own cubic law. Spin-orbit coupling between atoms is omitted, and its effect is not sized here. Raising both $s$ energies by 0.10 eV, a stand-in for the wider gap of a cold crystal with all couplings fixed, lowers $\gamma$ by about 10 %.

At 300 K the thermal energy, 26 meV, is comparable with the zero-temperature Fermi energy, 31 meV in the parabolic approximation with the model's mass (54 meV with the real mass). The occupied states therefore spread over a range of wavevectors. At the wavevector where the parabolic energy equals the sum of these two, 57 meV, the splitting is 0.67 meV, so one number does not describe the whole population. The assumption of free flight fails too. A rough mobility of 3000 cm²/Vs, with the real mass, gives a scattering time of 0.11 ps and a broadening $\hbar/\tau=5.8$ meV, twenty times the splitting at $k_F$ and still almost nine times the 0.67 meV found above. These ratios use the model's splitting; with the larger splitting of the sp3d5s* set they fall to about ten and about five, and the turning angle below doubles. Either way the two levels are not resolved at these wavevectors. At $k_F$ the spin turns by about $2\pi\times0.114/14.5=0.05$ rad between collisions; for the faster electrons of the thermal population the angle is larger.

## Variation 1: correct the mass

*Scale $V_{sp}$ and $V_{ps}$ by a common factor $f$ so that $m^*=0.067\,m_0$, keeping all other parameters. What happens to $\gamma$?*

The energies and couplings that fix $E_c$, $u$, $A$ and $B$ do not change, while $p$ and $m$ scale with $f$. The mass formula becomes

$$f^2\,p^TAp-V_{ss}u_au_c=\frac{16}{a^2}\frac{\hbar^2}{2m^*} .$$

The required $\hbar^2/2m^*$ is $0.325\times0.117/0.067=0.568$ eV nm², so the right side is 28.5 eV. Hence $f^2=(28.5+2.95)/19.25=1.63$. Both terms of $\gamma$ are quadratic in these vectors, so $\gamma$ grows by the same factor, to 0.0170 eV nm³, or 17 eV Å$^3$. Correcting the mass in this way therefore raises $\gamma$ by more than 60 %.

## Variation 2: heavy holes along [111]

*Does the symmetry argument for [111] also protect the heavy-hole pair?*

It does not. With the spin axis along [111], the heavy holes are $|L_z=1,\uparrow\rangle$ and $|L_z=-1,\downarrow\rangle$. Both have $C_3$ eigenvalue $e^{\mp i\pi}=-1$. Here $c=c^*$, so the mirror need not produce a new state, and symmetry permits a splitting.

In this model the pair is nevertheless degenerate. Hopping along the line conserves spin and $L_z$ modulo 3, and $s$ and $s^*$ have $L_z=0$. On-site spin-orbit coupling conserves $L_z+S_z$, and a $p$ shell has no $L_z=2$ state into which $|1,\uparrow\rangle$ could flip. Each heavy hole thus lives in its own two-state space, one orbital per atom, and the mirror maps one space onto the other.

Diagonalization at 1 nm$^{-1}$ confirms a zero splitting to rounding error. With $d$ orbitals that carry their own spin-orbit coupling the separation breaks down: $|1,\uparrow\rangle$ can hop to a $d$ state with $L_z=-2$, which spin-orbit coupling links to the $d$ state $|{-1},\downarrow\rangle$, and from there the electron can hop to the other heavy hole. If spin-orbit coupling acts on the $p$ shells alone, the zero survives even with $d$ orbitals, while spin-orbit coupling between atoms lifts it already in the sp3s* basis. The zero for heavy holes is thus a property of keeping spin-orbit coupling on-site and within the $p$ shell, whereas the zero for the conduction band follows from the crystal's symmetry.

The numerical output below lists the main values used here.

## Calculated quantities

```
lattice constant a = 0.565 nm
input (eV): Esa=-8.34, Esc=-2.66, Epa=1.04, Epc=3.67
input (eV): Eta=8.59, Etc=6.74, Da=0.42, Dc=0.17
input (eV): Vss=-6.45, Vxx=1.95, Vxy=5.08
input (eV): Vsp=4.48, Vps=5.78, Vtp=4.84, Vpt=4.81
conduction edge Ec = 1.5476 eV
gap at Gamma = 1.4231 eV
valence spin-orbit splitting = 0.3656 eV
amplitudes u_a, u_c = -0.5464, 0.8375
vector p (anion, cation) = 4.8410, -2.4477 eV
A: aa=0.43994, ac=-0.40311, cc=-0.10198 1/eV
B: aa=0.03342, ac=-0.02049, cc=0.02214 1/eV
p.A.p = 19.2525 eV; -Vss*ua*uc = -2.9516 eV
hbar^2/2m = 0.32523 eV nm^2
effective mass = 0.1171 m0
gamma, cross term = 0.003667 eV nm^3
gamma, p-p hopping term = 0.006717 eV nm^3
gamma, formula = 0.010384 eV nm^3 = 10.384 eV A^3
|gamma|, diagonalization = 0.010384 eV nm^3
|gamma|, diagonalization without s* = 0.010384 eV nm^3
[110] k=0.02 1/nm: split=8.3044e-05 meV, exponent=2.9993, off cubic=-0.03 %
[110] k=0.05 1/nm: split=1.2953e-03 meV, exponent=2.9959, off cubic=-0.21 %
[110] k=0.10 1/nm: split=1.0299e-02 meV, exponent=2.9836, off cubic=-0.82 %
[110] k=0.20 1/nm: split=8.0413e-02 meV, exponent=2.9362, off cubic=-3.20 %
[110] k=0.50 1/nm: split=1.0781e+00 meV, exponent=2.6658, off cubic=-16.94 %
[110] k=1.00 1/nm: split=5.7794e+00 meV, exponent=2.1262, off cubic=-44.34 %
largest split on [100], Gamma to X = 1.1e-14 eV
largest split on [111], Gamma to L = 7.1e-15 eV
C3 trace on [111]: conduction 1.000, heavy hole -2.000
heavy-hole split on [111] at 1 1/nm = 2.6e-15 eV
electron density = 1.0e+18 cm^-3
Fermi wavevector = 0.3094 1/nm
cubic-law split at kF = 0.3075 meV
full-model split at kF = 0.2850 meV
cubic law off at kF: full/cubic - 1 = -7.31 %
upper-level spin along [1,-1,0] = 0.9998
spin precession period = 14.51 ps
largest pair separation on [110] = 32.80 meV
  at k = 13.053 1/nm (X-equivalent end 15.727 1/nm)
  third conduction level above pair there = 0.376 eV
pair separation at X-equivalent end = 9.8e-15 eV
rough real mass used for comparison = 0.067 m0
factor on squared s-p couplings to reach it = 1.6337
gamma with that mass = 0.016965 eV nm^3
gamma with gap wider by 0.10 eV = 0.009295 eV nm^3
gamma without cation SO = 0.014376 eV nm^3
Fermi energy (parabolic) = 31.13 meV
thermal energy at 300 K = 25.85 meV
split at energy EF + kT = 0.6659 meV
rough mobility = 3000 cm^2/Vs
scattering time = 0.1143 ps
collision broadening hbar/tau = 5.760 meV
```
